# Leading Permanent Multipoles of Tetrahedral TiCl4 and Octahedral WF6: verification in Python

```python
"""
Leading permanent multipole of neutral point-charge molecules AX4 and AX6.

Each of n ligands at distance R carries -q; the centre carries +n q.
Moment of order l along unit vector u:
    A_l(u) = sum_i q_i r_i^l P_l(cos angle(r_i, u))
Result under test:
    tetrahedron: A_0 = A_1 = A_2 = 0,
                 A_3 = -(20/sqrt 3) q R^3 ux uy uz
    octahedron:  A_0 = ... = A_3 = 0,
                 A_4 = -(35/4) q R^4 (ux^4 + uy^4 + uz^4 - 3/5)
Lengths in angstrom, charges in units of e, potentials in volt.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import eval_legendre
from pyscf import gto, scf, lib

lib.num_threads(1)
rng = np.random.default_rng(7)
COULOMB = const.e / (4 * np.pi * const.epsilon_0) / const.angstrom  # V A / e
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom


def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def point_tensor(charges, positions, order):
    """Cartesian moment tensor sum_i q_i r_i r_i ... (order factors)."""
    total = np.zeros((3,) * order)
    for charge, pos in zip(charges, positions):
        term = np.array(float(charge))
        for _ in range(order):
            term = np.multiply.outer(term, pos)
        total = total + term
    return total


def moment_along(tensor, u):
    """A_l(u) from the Cartesian moment tensor of rank l."""
    order = np.ndim(tensor)
    if order == 0:
        return float(tensor)
    if order == 1:
        return tensor @ u
    if order == 2:
        return (3 * u @ tensor @ u - np.trace(tensor)) / 2
    if order == 3:
        full = np.einsum("abc,a,b,c", tensor, u, u, u)
        return (5 * full - 3 * np.einsum("aab,b", tensor, u)) / 2
    full = np.einsum("abcd,a,b,c,d", tensor, u, u, u, u)
    half = np.einsum("aabc,b,c", tensor, u, u)
    return (35 * full - 30 * half + 3 * np.einsum("aabb", tensor)) / 8


def coulomb_potential(charges, positions, point):
    distances = np.linalg.norm(positions - point, axis=1)
    return COULOMB * np.sum(charges / distances)


def symmetry_operations(ligands):
    """Signed axis permutations that map the ligand set onto itself."""
    found = []
    for perm in itertools.permutations(range(3)):
        for signs in itertools.product((1, -1), repeat=3):
            g = np.zeros((3, 3))
            g[range(3), perm] = signs
            gaps = np.linalg.norm(
                (ligands @ g.T)[:, None] - ligands[None], axis=2)
            if np.all(gaps.min(axis=1) < 1e-9):
                found.append(g)
    return found


def count_invariants(operations, order):
    """Rank of the group-averaged Legendre kernel of given order."""
    dirs = random_directions(30)
    kernel = sum(eval_legendre(order, np.clip(dirs @ g @ dirs.T, -1, 1))
                 for g in operations) / len(operations)
    return int(np.linalg.matrix_rank(kernel, tol=1e-8))


def thermal_amplitude(mass_u, wavenumber, temperature):
    """Root mean square displacement (A) of a harmonic oscillator."""
    omega = 2 * np.pi * const.c * 100 * wavenumber
    mass = mass_u * const.atomic_mass
    x = const.hbar * omega / (const.k * temperature)
    square = const.hbar / (2 * mass * omega) / np.tanh(x / 2)
    levels = np.arange(2000)
    weights = np.exp(-x * levels)
    level_sum = (const.hbar / (mass * omega)
                 * np.sum(weights * (levels + 0.5)) / np.sum(weights))
    assert abs(square / level_sum - 1) < 1e-9
    return np.sqrt(square) / const.angstrom


def hartree_fock(centre, ligand, positions):
    atoms = [(centre, positions[0])] + [(ligand, p) for p in positions[1:]]
    ecp = {"W": "def2-svp"} if centre == "W" else {}
    mol = gto.M(atom=atoms, basis="def2-svp", ecp=ecp,
                unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.conv_tol = 1e-10
    mf.max_cycle = 80
    mf.kernel()
    assert mf.converged
    density = mf.make_rdm1()
    tensors = []
    for order in range(1, 5):
        ints = mol.intor("int1e_" + "r" * order)
        ints = ints.reshape((3,) * order + density.shape)
        electrons = np.einsum("...ij,ji->...", ints, density)
        nuclei = point_tensor(mol.atom_charges(), mol.atom_coords(), order)
        tensors.append((nuclei - electrons) * BOHR**order)
    mulliken = mf.mulliken_pop(verbose=0)[1]
    return tensors, mulliken[1]


tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
tetra = tetra / np.sqrt(3)
octa = np.vstack([np.eye(3), -np.eye(3)])

cases = [
    dict(name="TiCl4", atoms=("Ti", "Cl"), n=tetra, R=2.2, q=0.3, lead=3,
         shape=lambda u: 20 / np.sqrt(3) * u[0] * u[1] * u[2],
         peak=20 / 9, next_coef=7 / 15, next_power=1,
         invariants=[1, 0, 0, 1, 1], mass=35.5, bend=130.0),
    dict(name="WF6", atoms=("W", "F"), n=octa, R=1.8, q=0.4, lead=4,
         shape=lambda u: 35 / 4 * (np.sum(u**4) - 3 / 5),
         peak=7 / 2, next_coef=3 / 14, next_power=2,
         invariants=[1, 0, 0, 0, 1], mass=19.0, bend=260.0),
]
far = 10.0
print(f"observation distance along a bond: {far:.1f} A")

for case in cases:
    name, n, R, q, lead = (case[k] for k in ("name", "n", "R", "q", "lead"))
    positions = np.vstack([np.zeros(3), R * n])
    charges = np.array([len(n) * q] + [-q] * len(n))
    bond = n[0]
    tensors = [point_tensor(charges, positions, l) for l in range(5)]
    directions = random_directions(300)

    # vanishing lower moments, closed form and maximum of the leading one
    lower = max(abs(moment_along(tensors[l], u))
                for l in range(lead) for u in directions)
    assert lower < 1e-12
    for u in directions:
        value = moment_along(tensors[lead], u)
        assert abs(value + q * R**lead * case["shape"](u)) < 1e-11
        assert abs(value) <= case["peak"] * q * R**lead + 1e-11
    leading = moment_along(tensors[lead], bond)
    assert abs(leading + case["peak"] * q * R**lead) < 1e-11
    if lead == 3:
        omega_xyz = 2.5 * tensors[3][0, 1, 2]
        assert abs(omega_xyz + 10 * q * R**3 / (3 * np.sqrt(3))) < 1e-11

    # a shifted origin leaves the leading moment alone, not the next one
    shifted = positions - np.array([0.3, -0.5, 0.2])
    moved = point_tensor(charges, shifted, lead)
    for u in directions[:20]:
        assert abs(moment_along(moved, u)
                   - moment_along(tensors[lead], u)) < 1e-10
    if lead == 3:
        moved4 = point_tensor(charges, shifted, 4)
        assert max(abs(moment_along(moved4, u) - moment_along(tensors[4], u))
                   for u in directions[:20]) > 0.1

    # direct Coulomb sum against the leading term and its first correction
    r_test = 40 * R
    exact = coulomb_potential(charges, positions, r_test * bond)
    first = COULOMB * leading / r_test**(lead + 1)
    correction = (exact / first - 1) * (r_test / R)**case["next_power"]
    assert abs(correction / case["next_coef"] - 1) < 0.01

    # symmetry-allowed moments of any charge cloud with this symmetry
    operations = symmetry_operations(n)
    counts = [count_invariants(operations, l) for l in range(5)]
    assert counts == case["invariants"]

    v_lead = COULOMB * leading / far**(lead + 1)
    v_exact = coulomb_potential(charges, positions, far * bond)
    v_bond = COULOMB * q * R / far**2
    print(f"{name}: R = {R:.1f} A, q = {q:.1f} e, first moment l = {lead}")
    print(f"  symmetry operations {len(operations)}, "
          f"invariants for l=0..4: {counts}")
    print(f"  largest lower moment (l < {lead}): {lower:.0e} e A^l")
    print(f"  leading moment along bond: {leading:.3f} e A^{lead}"
          f" = {leading / BOHR**lead:.2f} e a0^{lead}")
    if lead == 3:
        print(f"  Omega_xyz: {omega_xyz:.3f} e A^3")
    print(f"  fitted next-term coefficient: {correction:.4f}"
          f" (derived {case['next_coef']:.4f})")
    print(f"  potential, leading term: {1e3 * v_lead:.3f} mV")
    print(f"  potential, Coulomb sum: {1e3 * v_exact:.3f} mV")
    print(f"  size for one bond dipole qR alone: {1e3 * v_bond:.1f} mV")

    # instantaneous dipole of one ligand displaced across its bond
    across = np.cross(bond, [0.3, 0.5, -0.8])
    across /= np.linalg.norm(across)
    print(f"  bend: {case['bend']:.0f} cm^-1, mass {case['mass']:.1f} u")
    for temperature in (300.0, 600.0):
        delta = thermal_amplitude(case["mass"], case["bend"], temperature)
        bent = positions.copy()
        bent[1] += delta * across
        dipole = np.linalg.norm(point_tensor(charges, bent, 1))
        v_dip = COULOMB * dipole / far**2
        print(f"  {temperature:.0f} K: rms shift {delta:.3f} A, "
              f"dipole {dipole:.4f} e A, potential {1e3 * v_dip:.2f} mV")

    # same statement for a computed electron density
    hf_tensors, mulliken = hartree_fock(*case["atoms"], positions)
    hf_lower = max(abs(moment_along(hf_tensors[l - 1], u))
                   for l in range(1, lead) for u in directions[:40])
    hf_leading = moment_along(hf_tensors[lead - 1], bond)
    assert hf_lower < 1e-3
    assert abs(hf_leading) > 0.05
    q_effective = -hf_leading / (case["peak"] * R**lead)
    v_hf = COULOMB * hf_leading / far**(lead + 1)
    print(f"  HF largest moment, 0 < l < {lead}: {hf_lower:.0e} e A^l")
    print(f"  HF leading moment along bond: {hf_leading:.3f} e A^{lead}")
    print(f"  HF leading-term potential: {1e3 * v_hf:.3f} mV")
    print(f"  q that reproduces HF moment: {q_effective:.3f} e")
    print(f"  HF Mulliken charge of ligand: {mulliken:.3f} e")

print("OK")
```

Running it gives:

```
observation distance along a bond: 10.0 A
TiCl4: R = 2.2 A, q = 0.3 e, first moment l = 3
  symmetry operations 24, invariants for l=0..4: [1, 0, 0, 1, 1]
  largest lower moment (l < 3): 1e-15 e A^l
  leading moment along bond: -7.099 e A^3 = -47.90 e a0^3
  Omega_xyz: -6.148 e A^3
  fitted next-term coefficient: 0.4671 (derived 0.4667)
  potential, leading term: -10.222 mV
  potential, Coulomb sum: -11.366 mV
  size for one bond dipole qR alone: 95.0 mV
  bend: 130 cm^-1, mass 35.5 u
  300 K: rms shift 0.110 A, dipole 0.0330 e A, potential 4.75 mV
  600 K: rms shift 0.154 A, dipole 0.0461 e A, potential 6.64 mV
  HF largest moment, 0 < l < 3: 8e-13 e A^l
  HF leading moment along bond: -2.079 e A^3
  HF leading-term potential: -2.993 mV
  q that reproduces HF moment: 0.088 e
  HF Mulliken charge of ligand: -0.232 e
WF6: R = 1.8 A, q = 0.4 e, first moment l = 4
  symmetry operations 48, invariants for l=0..4: [1, 0, 0, 0, 1]
  largest lower moment (l < 4): 1e-15 e A^l
  leading moment along bond: -14.697 e A^4 = -187.42 e a0^4
  fitted next-term coefficient: 0.2148 (derived 0.2143)
  potential, leading term: -2.116 mV
  potential, Coulomb sum: -2.133 mV
  size for one bond dipole qR alone: 103.7 mV
  bend: 260 cm^-1, mass 19.0 u
  300 K: rms shift 0.079 A, dipole 0.0314 e A, potential 4.52 mV
  600 K: rms shift 0.106 A, dipole 0.0425 e A, potential 6.12 mV
  HF largest moment, 0 < l < 4: 4e-13 e A^l
  HF leading moment along bond: -13.031 e A^4
  HF leading-term potential: -1.876 mV
  q that reproduces HF moment: 0.355 e
  HF Mulliken charge of ligand: -0.434 e
OK
```
